**Mean speed of a metered carrier gas in a low-pressure tube**

The program tests $v=Q_0(p_0/p)(T/T_0)/(\pi R^2)$, where $Q_0$ is the volume flow at reference pressure $p_0$ and temperature $T_0$, $p$ and $T$ are the pressure and temperature in the tube, and $R$ is its radius. It asserts that a molecular count, integrated from a drifting Maxwell distribution, agrees with the supplied rate found from the tabulated molar volume, with and without added vapour. Discretized radial equations test the slip-flow profile, the radial mixing time, and the speed and spreading of a vapour pulse. Integration of the pressure equation tests the inlet-pressure formula for a small and a large pressure drop. The computed thermal decay rate is asserted to lie above its derived lower bound and below the value for gas at rest. For 100 sccm referenced to 0 °C and 1 atm, in a 4 cm tube at 1 Torr and 400 K, the output gives a mean speed of 1.476 m/s and an axis speed of about 2.9 m/s. The viscosity, Prandtl number, vapour diffusivity, vapour fraction and second virial coefficient are rough inputs, not computed properties.

## Verification by program

```python
# Result under test: a carrier flow Q0, referenced to T0 and p0, has the
# mean speed v = Q0*(p0/p)*(T/T0)/(pi*R^2) in a tube of radius R.
# p, T: pressure and temperature in the tube. Units are SI, except for
# flow_sccm (sccm) and the molar masses (g/mol).
# Also tested: flow profile with wall slip, pressure drop, gas heating,
# and the speed and spreading of a precursor pulse carried by the gas.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import jn_zeros

kB, NA = const.k, const.N_A
torr, atm = const.torr, const.atm

# Chosen operating conditions
flow_sccm = 100.0
Q0 = flow_sccm * 1e-6 / 60
T0, p0 = const.zero_Celsius, atm
T, p = 400.0, 1.0 * torr
diameter, length = 0.04, 1.0
R = diameter / 2
area = np.pi * R**2

# Rough typical properties: nitrogen with titanium tetraisopropoxide vapour
viscosity = 2.2e-5
prandtl = 0.7
D_vapour = 70e-4
vapour_fraction = 0.02
virial_B = -10e-6
molar_N2 = 2 * 14.007
molar_vapour = 12 * 12.011 + 28 * 1.008 + 4 * 15.999 + 47.867
mass = molar_N2 * 1e-3 / NA

# Main result
rate = p0 * Q0 / (kB * T0)
Q_tube = Q0 * (p0 / p) * (T / T0)
v = Q_tube / area


def carrier_count(partial_pressure, mean_speed):
    """Molecules per second from a drifting Maxwell distribution."""
    width = np.sqrt(kB * T / mass)
    x, w = np.polynomial.hermite_e.hermegauss(30)
    w = w / w.sum()
    density = partial_pressure / (mass * np.sum(w * (width * x)**2))

    def ring(r):
        drift = 2 * mean_speed * (1 - (r / R)**2)
        return 2 * np.pi * r * density * np.sum(w * (drift + width * x))
    return quad(ring, 0, R, epsrel=1e-10)[0]


molar_volume = const.value(
    'molar volume of ideal gas (273.15 K, 101.325 kPa)')
supplied = Q0 / molar_volume * NA
assert abs(carrier_count(p, v) / supplied - 1) < 1e-7
assert abs(rate / supplied - 1) < 1e-7
v_loaded = v / (1 - vapour_fraction)
count_loaded = carrier_count((1 - vapour_fraction) * p, v_loaded)
assert abs(count_loaded / supplied - 1) < 1e-7

# Free path defined through viscosity = density * thermal speed * path / 2
rho = p * mass / (kB * T)
free_path = viscosity / p * np.sqrt(np.pi * kB * T / (2 * mass))
scale = np.sqrt(2 * kB * T / mass)
thermal_speed = scale * quad(
    lambda y: 4 / np.sqrt(np.pi) * y**3 * np.exp(-y*y), 0, 12)[0]
assert abs(rho * thermal_speed * free_path / (2 * viscosity) - 1) < 1e-8


def radial_operator(cells, wall_slip=None):
    """Finite-volume radial Laplacian on 0<r<1.

    None means no flux at the wall; a number is the slip length,
    with zero giving a vanishing value at the wall.
    """
    h = 1 / cells
    r = (np.arange(cells) + 0.5) * h
    matrix = np.zeros((cells, cells))
    for i in range(cells - 1):
        link = (i + 1) * h / h
        matrix[i, i] -= link / (r[i] * h)
        matrix[i, i + 1] += link / (r[i] * h)
        matrix[i + 1, i + 1] -= link / (r[i + 1] * h)
        matrix[i + 1, i] += link / (r[i + 1] * h)
    if wall_slip is not None:
        matrix[-1, -1] -= 1 / ((h / 2 + wall_slip) * r[-1] * h)
    return r, matrix


# Velocity profile: slip length of one free path, and a much larger one
slip = free_path / R
for s in (slip, 0.1):
    r, lap = radial_operator(400, s)
    u = np.linalg.solve(lap, -8 * np.ones(len(r)))
    mean_u = np.sum(2 * r * u) / len(r)
    assert np.max(np.abs(u - 2 * (1 - r**2 + 2 * s))) < 1e-4
    assert abs(mean_u - (1 + 4 * s)) < 1e-4
    assert abs(u[0] / mean_u - 2 * (1 + 2*s) / (1 + 4*s)) < 1e-4
axis_ratio = 2 * (1 + 2 * slip) / (1 + 4 * slip)


# Pressure law, for this tube and for one with a large pressure drop
def inlet_pressure(tube_length):
    return np.sqrt(p**2 + 16 * viscosity * v * p * tube_length / R**2)


for tube_length in (length, 200 * length):
    path = solve_ivp(
        lambda z, y: 8 * viscosity * (v * p / y) / R**2,
        (0, tube_length), [p], rtol=1e-10, atol=1e-10)
    assert abs(path.y[0, -1] / inlet_pressure(tube_length) - 1) < 1e-7
p_in = inlet_pressure(length)
drop = p_in - p

# Heating: slowest decay with axial conduction and parabolic flow
alpha = viscosity / rho / prandtl
heat_peclet = v * R / alpha
j0 = jn_zeros(0, 1)[0]
decay_bound = -heat_peclet + np.sqrt(heat_peclet**2 + j0**2)
r, lap = radial_operator(120, 0.0)
n = len(r)
flow = np.diag(2 * heat_peclet * (1 - r**2))
pencil = np.block([[np.zeros((n, n)), np.eye(n)], [-lap, -flow]])
roots = np.linalg.eigvals(pencil)
decay = np.min(roots.real[roots.real > 1e-6])
assert decay_bound < decay < j0
heat_length, heat_bound = R / decay, R / decay_bound

# Precursor pulse: long-wave eigenvalue gives its speed and spreading
peclet = v * R / D_vapour
j1 = jn_zeros(1, 1)[0]
r, lap = radial_operator(240)
radial_rates = np.sort(-np.linalg.eigvals(lap).real)
assert abs(radial_rates[1] / j1**2 - 1) < 1e-3
wave = 0.02
pulse_matrix = (lap - wave**2 * np.eye(len(r))
                - 1j * wave * np.diag(2 * peclet * (1 - r**2)))
values = np.linalg.eigvals(pulse_matrix)
slowest = values[np.argmax(values.real)]
spread_factor = 1 + peclet**2 / 48
assert abs(-slowest.imag / (wave * peclet) - 1) < 2e-4
assert abs(-slowest.real / (wave**2 * spread_factor) - 1) < 2e-3
mixing_time = R**2 / (j1**2 * D_vapour)
transit = length / v
assert mixing_time < 0.05 * transit
pulse_width = np.sqrt(2 * D_vapour * spread_factor * transit)

# Remaining sizes
reynolds = rho * v * diameter / viscosity
density_ratio = (1 - vapour_fraction
                 + vapour_fraction * molar_vapour / molar_N2)
v_25C = v * T0 / (T0 + 25)
v_300K = v * 300 / T
assert 1.45 < v < 1.55


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Carrier flow setting', flow_sccm, 'sccm')
show('Reference temperature', T0, 'K', 5)
show('Reference pressure', p0 / torr, 'Torr')
show('Tube pressure', p / torr, 'Torr')
show('Gas temperature', T, 'K')
show('Tube diameter', diameter * 100, 'cm')
show('Tube length', length, 'm')
show('Molecular rate', rate, '1/s')
show('Reference volume flow', Q0 * 1e6, 'cm3/s')
show('Pressure factor p0/p', p0 / p)
show('Temperature factor T/T0', T / T0)
show('Volume flow in tube', Q_tube * 1e6, 'cm3/s')
show('Tube cross-section', area * 1e4, 'cm2')
show('MEAN SPEED', v, 'm/s')
show('Mean speed, converted', v * 100, 'cm/s')
show('Mean speed if reference is 25 Celsius', v_25C, 'm/s')
show('Mean speed if gas is at 300 K', v_300K, 'm/s')
show('Rough nitrogen viscosity', viscosity, 'Pa s')
show('Nitrogen molar mass', molar_N2, 'g/mol')
show('Nitrogen density in tube', rho, 'kg/m3')
show('Mean thermal speed', thermal_speed, 'm/s')
show('Mean free path', free_path * 1e6, 'micrometre', 3)
show('Free path / radius', slip, '', 3)
show('Slip correction 4*path/radius', 400 * slip, '%', 3)
show('Axis speed / mean speed', axis_ratio)
show('Axis speed', axis_ratio * v, 'm/s')
show('Reynolds number, pure nitrogen', reynolds, '', 3)
show('Inertial length v*R^2*rho/viscosity',
     v * R**2 * rho / viscosity * 100, 'cm', 3)
show('Pressure drop without slip', drop / torr * 1000, 'mTorr', 3)
show('Speed reduction at inlet', 100 * (1 - p / p_in), '%', 3)
show('Inertial pressure rho*v^2', rho*v*v/torr*1000, 'mTorr', 3)
show('Rough Prandtl number', prandtl)
show('Thermal diffusivity', alpha * 1e4, 'cm2/s', 3)
show('Thermal Peclet number v*R/alpha', heat_peclet, '', 3)
show('First zero of J0', j0)
show('Heating length, computed', heat_length * 100, 'cm', 3)
show('Heating length, upper bound', heat_bound * 100, 'cm', 3)
show('Rough vapour diffusivity', D_vapour * 1e4, 'cm2/s')
show('Vapour Peclet number v*R/D', peclet, '', 3)
show('First positive zero of J1', j1)
show('Radial mixing time', mixing_time * 1000, 'ms', 3)
show('Transit time at mean speed', transit, 's', 3)
show('Pulse speed / mean speed, computed',
     -slowest.imag / (wave * peclet), '', 5)
show('Spreading factor D_eff/D, formula', spread_factor)
show('Spreading factor D_eff/D, computed', -slowest.real / wave**2)
show('Pulse standard deviation at exit', pulse_width * 100, 'cm', 3)
show('Rough vapour mole fraction', 100 * vapour_fraction, '%')
show('Mean speed with vapour', v_loaded, 'm/s')
show('Vapour molar mass', molar_vapour, 'g/mol')
show('Density with vapour / without', density_ratio)
show('Reynolds number with vapour, same viscosity',
     reynolds * density_ratio / (1 - vapour_fraction), '', 3)
show('Rough nitrogen second virial coefficient',
     virial_B * 1e6, 'cm3/mol')
show('Non-ideality at reference state B/Vm',
     100 * virial_B / molar_volume, '%', 2)
print('tests ok')
```

Printed output:

```
Carrier flow setting: 100 sccm
Reference temperature: 273.15 K
Reference pressure: 760 Torr
Tube pressure: 1 Torr
Gas temperature: 400 K
Tube diameter: 4 cm
Tube length: 1 m
Molecular rate: 4.478e+19 1/s
Reference volume flow: 1.667 cm3/s
Pressure factor p0/p: 760
Temperature factor T/T0: 1.464
Volume flow in tube: 1855 cm3/s
Tube cross-section: 12.57 cm2
MEAN SPEED: 1.476 m/s
Mean speed, converted: 147.6 cm/s
Mean speed if reference is 25 Celsius: 1.352 m/s
Mean speed if gas is at 300 K: 1.107 m/s
Rough nitrogen viscosity: 2.2e-05 Pa s
Nitrogen molar mass: 28.01 g/mol
Nitrogen density in tube: 0.001123 kg/m3
Mean thermal speed: 549.8 m/s
Mean free path: 71.3 micrometre
Free path / radius: 0.00356
Slip correction 4*path/radius: 1.43 %
Axis speed / mean speed: 1.986
Axis speed: 2.931 m/s
Reynolds number, pure nitrogen: 3.01
Inertial length v*R^2*rho/viscosity: 3.01 cm
Pressure drop without slip: 4.86 mTorr
Speed reduction at inlet: 0.484 %
Inertial pressure rho*v^2: 0.0184 mTorr
Rough Prandtl number: 0.7
Thermal diffusivity: 280 cm2/s
Thermal Peclet number v*R/alpha: 1.05
First zero of J0: 2.405
Heating length, computed: 1.17 cm
Heating length, upper bound: 1.27 cm
Rough vapour diffusivity: 70 cm2/s
Vapour Peclet number v*R/D: 4.22
First positive zero of J1: 3.832
Radial mixing time: 3.89 ms
Transit time at mean speed: 0.677 s
Pulse speed / mean speed, computed: 1
Spreading factor D_eff/D, formula: 1.371
Spreading factor D_eff/D, computed: 1.371
Pulse standard deviation at exit: 11.4 cm
Rough vapour mole fraction: 2 %
Mean speed with vapour: 1.506 m/s
Vapour molar mass: 284.2 g/mol
Density with vapour / without: 1.183
Reynolds number with vapour, same viscosity: 3.64
Rough nitrogen second virial coefficient: -10 cm3/mol
Non-ideality at reference state B/Vm: -0.045 %
tests ok
```
